**Examination question: Δ, E and T states in codes restricted to D2h and its subgroups**

**Setting.** A molecule has point group G = D∞h, Td or Oh. A CI/MCSCF code can use only a subgroup H ⊂ G in which every element is its own inverse (D2h and its subgroups). The Hamiltonian is spin-free,

Ĥ = Σ_i [−ħ²∇_i²/2m − Σ_A Z_A e²/r_iA] + Σ_(i<j) e²/r_ij + nuclear repulsion,

in Gaussian units. Energies are in E_h = me⁴/ħ², lengths in a₀ = ħ²/me². Orbitals are real and orthonormal, and the states are singlets. Labels: B1u, B2u, B3u ~ z, y, x and B1g, B2g, B3g ~ xy, xz, yz in D2h; B1, B2, B3 ~ z, y, x in D2; B1, B2 ~ x, y in C2v. The primed frame has x′ = (x+y)/√2, y′ = (−x+y)/√2 and the same z. Roots are counted from 1 within each irrep block of H. Accidental degeneracies are excluded.

**(a) Find the largest admissible H for each G, with all inequivalent embeddings.**

*Answer.* An orthogonal matrix with R² = 1 has Rᵀ = R⁻¹ = R and is therefore symmetric. Elements that are all their own inverses commute, since ab = (ab)⁻¹ = b⁻¹a⁻¹ = ba. Commuting symmetric matrices are diagonal in one common frame, here with entries ±1. So H is a subgroup of the eight matrices diag(s_x, s_y, s_z), its order divides 8, and order 8 is D2h, which contains the inversion i.

D∞h: a twofold axis must send the molecular axis z to ±z, so it is parallel or perpendicular to z. Three mutually perpendicular axes cannot all be perpendicular to z, so one is z. H = D2h, and all choices of x, y are related by rotation about z.

Td: there is no inversion, so the order is at most 4. An order-4 subgroup of the sign group without i is fixed by s_x s_y s_z = 1 (D2) or by one s_a = 1 (C2v). Td has exactly three C2 axes, giving one D2, which is therefore normal. Each C2 axis lies in two σd planes, giving three C2v groups in primed frames, permuted by C3.

Oh: H needs three perpendicular twofold axes, chosen from three cube axes and six face diagonals C2′. The diagonal (1,1,0) is perpendicular only to (1,−1,0) and (0,0,1). The triples are therefore (x,y,z), giving the normal subgroup D2h, and (x′,y′,z) with its two images under C3, called D2h′.

S4 in Td and C4h in Oh are Abelian of the same orders, but they contain elements of order 4 and are not admissible.

**(b) Derive the correlation of the species of G with those of H.**

*Answer.* The characters χ_λ of H are real and orthogonal, Σ_h χ_λ(h)χ_μ(h) = |H|δ_λμ. Writing χ_Γ(h) = Σ_μ n_μ χ_μ(h), multiplying by χ_λ(h) and summing over h gives

n_λ = |H|⁻¹ Σ_h χ_λ(h) χ_Γ(h).

For D2h = D2 × {E, i} the elements ih double the D2 sum when the parities of Γ and λ agree and cancel it otherwise. It is enough to reduce to D2 and attach the parity. For the order (E, C2(z), C2(y), C2(x)) the D2 characters are A (++++), B1 (++−−), B2 (+−+−), B3 (+−−+). C2v has the same pattern for A1, A2, B1, B2 in the order (E, C2, σ(x′z), σ(y′z)).

D∞h, Λ ≥ 1. The pair e^(±iΛφ) has character 2(−1)^Λ under C2(z). C2(x) and C2(y) interchange the two functions, so their character is 0. Then n_A = n_B1 = [2 + 2(−1)^Λ]/4 and n_B2 = n_B3 = [2 − 2(−1)^Λ]/4. Even Λ (Δ, Γ) gives A + B1 and odd Λ (Π, Φ) gives B2 + B3, with parity kept. For Σ, C2(z) gives +1, and C2(x) = i·σ(yz) gives the parity times the reflection sign. A product +1 means A and −1 means B1:

Σg⁺→Ag, Σg⁻→B1g, Σu⁺→B1u, Σu⁻→Au.

Td and Oh. Three characters (d, a, b) are needed: at E, at a C2 about a cube axis, and at σd (Td) or C2′ (O). The function (x²−y²)(y²−z²)(z²−x²) spans A2. Both σd and C2′ exchange x² and y², so it has (1, 1, −1). The E pair 2z²−x²−y², x²−y² has (2, 2, 1−1 = 0). The vector (x,y,z) is T2 in Td with traces (3, −1, +1) and T1 in O with (3, −1, −1); the other T is the product with A2. Both groups thus share

A1 (1,1,1), A2 (1,1,−1), E (2,2,0), T1 (3,−1,−1), T2 (3,−1,1).

In the normal subgroup the characters are (d,a,a,a), so n_A = (d+3a)/4 and each n_B = (d−a)/4:

A1, A2→A; E→2A; T1, T2→B1+B2+B3.

In the primed subgroup they are (d,a,b,b), so the four multiplicities are (d+a+2b)/4, (d+a−2b)/4, (d−a)/4, (d−a)/4. For T2 these are 1, 0, 1, 1 and for T1 0, 1, 1, 1.

Td→C2v: A1→A1; A2→A2; E→A1+A2; T1→A2+B1+B2; T2→A1+B1+B2.

Oh→D2h′ (parity attached): A1→A; A2→B1; E→A+B1; T1→B1+B2+B3; T2→A+B2+B3.

The normal subgroup cannot tell T1 from T2 and puts both E components in one block. The primed subgroup separates the E components, but E and T2 then share a block: the totally symmetric one in Td and for the g species of Oh, and Au for the u species.

**(c) It is claimed that "a CI code must average roots to keep Δ, E and T states degenerate". State when this is true and prove the condition on the weights.**

*Answer.* The claim is false for a CI on fixed orbitals whose determinant space is closed under G. Let g act on orbitals by φ_p → Σ_q φ_q u_qp and on determinants by U(g). If the space, with projector P, is mapped into itself, U commutes with P and with Ĥ, hence with PĤP, and every level carries a whole irrep. Full CI is closed for any orbitals that together span a G-invariant space. A CAS-CI is closed when the core and active spaces are each G-invariant. Averaging matters when the orbitals are optimised for chosen roots, because H permits rotations that destroy this invariance. Fixed core and active spaces that are not G-invariant for another reason also split the levels, and root weights cannot repair that.

*Weights.* On G-invariant orbitals let ρ = Σ_i w_i|i⟩⟨i| over CI roots, and let ρ_Γ be its block in one multiplet. If the weights in each multiplet are equal, ρ_Γ = w·1 and ρ commutes with every U. Conversely, if ρ commutes with U and ρ_Γ v = wv, then ρ_Γ Uv = Uρ_Γ v = wUv. The eigenspace of w is invariant, and irreducibility makes it the whole multiplet. So ρ is invariant exactly when each multiplet has a single weight. Different multiplets may have different weights, zero included.

*Gradient.* With E_pq the spin-summed excitation operator, γ_pq = tr(ρE_pq), Γ_pqrs = tr ρ(E_pq E_rs − δ_qr E_ps), and (pq|rs) the integral of φ_pφ_q(1) φ_rφ_s(2) e²/r₁₂,

E = Σ h_pq γ_pq + ½ Σ (pq|rs) Γ_pqrs.

Let φ_p → φ_p + Σ_q φ_q X_qp with X antisymmetric. The CI vectors are eigenvectors, so their response does not enter at first order, provided that degenerate roots coupled by the rotation carry equal weights. The two indices of h give equal contributions because γ is symmetric. The four indices of (pq|rs) give equal contributions because Γ_pqrs = Γ_rspq = Γ_qpsr and (pq|rs) = (pq|sr). The factors are 2 and ½·4 = 2:

δE = 2 Σ F_qp X_qp, F_qp = Σ_r h_qr γ_pr + Σ_rst (qr|st) Γ_prst.

Relabelling p↔q in half of the sum and using X_pq = −X_qp gives δE = Σ W_qp X_qp with W = F − Fᵀ.

Since U E_pq U⁻¹ = Σ u_rp u_sq E_rs, an invariant ρ gives γ_pq = tr(UρU⁻¹ U E_pq U⁻¹) = (uᵀγu)_pq, and likewise for each index of Γ. The integrals obey the same rule because Ĥ is invariant. In F the contracted indices cancel through uuᵀ = 1, leaving W = uᵀWu. Averaging over the group then gives

δE = tr(WᵀX) = ⟨tr(uᵀWᵀu X)⟩_G = tr(Wᵀ⟨uXuᵀ⟩_G).

Only the G-symmetric part of X changes E at first order. Orbitals optimised for symmetric rotations are therefore stationary against all rotations, and on them the multiplets are degenerate. This proves stationarity, not a minimum. An invariant ρ is sufficient for an invariant W but, as (d) shows, not always necessary.

*One component alone.* The real symmetric matrix |i⟩⟨i| transforms as the symmetric square of Γ. If D(g) has eigenvalues λ_a, the character is Σ_(a≤b) λ_aλ_b = ½[χ(g)² + χ(g²)]. For Δ and rotation by α this is ½[4cos²2α + 2cos4α] = 1 + 2cos4α, and ½[0 + 2] = 1 at σv, so it is Σg⁺ + Γg. For Td use the classes (E, C3, C2, S4, σd), whose squares lie in (E, C3, E, C2, E). E has χ = (2,−1,2,0,0), giving (3,0,3,1,1) = A1 + E. T2 has χ = (3,0,−1,−1,1), giving (6,0,2,0,2) = A1 + E + T2. T1 = A2 × T2 gives the same, because the A2 character squares to 1 and equals 1 on all those squares; Oh gives the same species with g. The parts other than the totally symmetric one drive the breaking.

*Numerical check.* Full CI of octahedral H6²⁺ (STO-3G) in randomly rotated orbitals gives 11 single, 11 double and 24 triple singlet levels, 11 + 22 + 72 = 105 states, the counts predicted from characters. Deleting one random orbital leaves 50 single levels.

**(d) For the πg² ¹Δg state of O2 in CAS(2,2), name the roots to average. Find which rotation breaks the degeneracy if only one is optimised, and how the two energies move.**

*Answer.* Let π± = (πx ± iπy)/√2, with πx ~ b2g and πy ~ b3g, and let P = |π₊α π₊β⟩ and M = |π₋α π₋β⟩. The spatial part of P is ½[xx − yy + i(xy+yx)] and that of M is its complex conjugate. Hence

|1⟩ = (P+M)/√2 = (xx − yy)/√2 is Ag, |2⟩ = (P−M)/(i√2) = (xy+yx)/√2 is B1g.

The third singlet, xx + yy, is ¹Σg⁺ in Ag. In the basis xx, yy the diagonal elements are equal and the coupling is the exchange integral K = (xy|xy) > 0, so xx − yy lies 2K lower. The roots are Ag root 1 and B1g root 1, with weights ½. The code must fix the spin: xy − yx is the M_S = 0 component of ³Σg⁻, also B1g, and lies 2K below |2⟩.

Expanding the projectors gives |1⟩⟨1|, |2⟩⟨2| = ½(|P⟩⟨P| + |M⟩⟨M|) ± ½(|P⟩⟨M| + |M⟩⟨P|), so

E± = E_avg ± Re⟨M|Ĥ|P⟩, ⟨M|Ĥ|P⟩ = ⟨π₋π₋|e²/r₁₂|π₊π₊⟩.

P and M differ in two spin orbitals, so no one-electron or core term appears. The integral vanishes for pure orbitals because the total axial quantum number is −2 on the left and +2 on the right. Admixing an orbital of quantum number m′ into one π₊ makes it nonzero at first order only if m′ + 1 = −2, so m′ = −3. The breaking rotation is

π₊ → π₊ + εφ₋, π₋ → π₋ + εφ₊,

with φ± of m = ±3. D2h allows it, since Φg and Πg both give B2g + B3g. An atomic function on the axis has |m| ≤ l, so without f functions the rotation does not exist and one root alone has an invariant gradient.

Each of the four orbitals in the integral can be replaced. Electron exchange and σv make the four terms equal to V = ⟨π₋π₋|e²/r₁₂|φ₋π₊⟩, taken real, so to first order ⟨M|Ĥ|P⟩ = bε with b = 4V. One f shell per atom gives one φg pair and one ε. The core rotation πu → φu, with parameter ε′, also changes m by 4. It does not enter ⟨M|Ĥ|P⟩, but it couples to ε in E_avg: the quadratic form ½k₀ε² + cεε′ + ½k′ε′² is least at ε′ = −cε/k′, where it equals ½(k₀ − c²/k′)ε². Near the averaged optimum, with ε′ relaxed in this way, E_avg = E₀ + kε²/2 with k = k₀ − c²/k′, and k > 0 is assumed. Neglecting the change of b with other rotations,

E± = E₀ ± bε + kε²/2.

Minimising E₊ gives ε = −b/k, so E₊ = E₀ − b²/k + b²/2k = E₀ − b²/2k and E₋ = E₀ + b²/k + b²/2k = E₀ + 3b²/2k. At this order the partner rises three times as far as the optimised root falls.

*Numbers* (R = 2.28 a₀). The asymmetry of W is measured by the largest norm ‖uWuᵀ − W‖ among a rotation by 0.4 rad about z, a reflection and the inversion. In cc-pVDZ it is of order 10⁻¹² E_h for Ag alone and no splitting appears. With the cc-pVTZ f shell added it is 0.122 E_h on symmetric start orbitals. The breaking part of W, rotated by 0.4 rad, has normalised self-overlap −0.02920 = cos(4 × 0.4), which confirms Λ = 4. From E₀ = −149.564718 E_h, Ag falls by 0.6779 mE_h and B1g rises by 2.0337 mE_h. The ratio is 2.0337/0.6779 = 3.000, and the false splitting is 0.6779 + 2.0337 = 2.7116 mE_h = 595 cm⁻¹. Averaging both roots from these broken orbitals returns to E₀ with a splitting of order 10⁻¹² E_h.

**(e) Each component is now optimised in a separate run, on its own orbitals. When are the energies equal?**

*Answer.* If g ∈ G carries one constrained problem into the other, the image under g of the first solution solves the second with the same energy, because Ĥ is invariant. For gHg⁻¹ = H, H-adapted orbitals stay H-adapted with permuted labels. In the normal subgroup C3 permutes B1, B2, B3, so the three T runs agree, provided they reach corresponding minima.

For Δ, C8 multiplies an orbital of quantum number m by e^(−imπ/4). Then P → −iP and M → +iM, so |1⟩ goes to a multiple of |2⟩, and φ₋ gains a sign relative to π₊, so ε → −ε. C8 does not normalise D2h. But π₊ + εφ₋ is an eigenfunction of C4, since m = 1 and m = −3 differ by 4, so the solution has D4h symmetry, which C8 does normalise. As long as the optimum keeps D4h the energies agree: both runs give −149.565396 E_h.

In the primed subgroup the T2 components are z-like, x′-like and y′-like. Operations of Td and Oh send cube axes to cube axes, so none maps z to y′. The traceless parts of |i⟩⟨i| are

z: diag(−1,−1,2)/3, pure E, squared norm 2/3,

y′: diag(1,1,−2)/6 (E, squared norm 1/6) plus xy elements −½ (T2, squared norm ½).

The breaking gradient is linear in this tensor. At second order, with the invariant Hessian of the averaged energy, Schur's lemma gives one response constant per species, so the lowerings are 2a_E/3 and a_E/6 + a_T/2. They agree only if a_E = a_T, which symmetry does not require.

The same approximation gives the T splitting on z-only orbitals. The x tensor diag(2,−1,−1)/3 has overlap (−2+1−2)/9 = −1/3 with the z tensor, which is −½ of 2/3. If z falls by a (linear term −2a, quadratic +a), then x and y change by +a + a = 2a, and the splitting is 3a.

*Numbers* (CAS(4,3), cc-pVDZ), for CH4²⁺ (Td, C–H 2.05 a₀, t2⁴) and a model H6 octahedron (radius 2.0 a₀, t1u⁴).

CH4²⁺: the B1 and B2 runs in D2 both give −38.757462 E_h and the three-root average −38.753406 E_h, so a = 4.056 mE_h and 3a = 12.17 mE_h. The computed splitting is 11.703 mE_h = 2569 cm⁻¹; the estimate is 4% above it.

H6: both runs give −2.904867 E_h against −2.897773 E_h, so a = 7.094 mE_h and 3a = 21.28 mE_h, 1.6% below the computed 21.636 mE_h = 4749 cm⁻¹. These two comparisons with 3a are hand arithmetic, not asserted tests.

The z component was run only in the normal subgroup, and that energy is the reference here. The y′ run in the primed subgroup lies 19.015 mE_h below the z type in CH4²⁺ and 3.849 mE_h above it in H6, so even the sign is not fixed. In CH4²⁺ the y′ component has a hole in the z-like t2 orbital, which C2v lets mix with the core 2a1 orbital, a rotation of species T2. For the z component that orbital is full and the rotation is redundant, and in H6 parity forbids the analogue. That this channel accounts for the size of the CH4²⁺ difference is a conjecture.

**(f) For the t⁴ singlets, give the (irrep, root) lists in both subgroups, and say what "lowest root of each required irrep" produces.**

*Answer.* Four electrons in three orbitals leave two holes. The singlets are three closed shells such as y²z² and three open-shell singlets such as z²xy. They are labelled by a symmetric hole pair, so by (c) they span A1 + E + T2 (all g in Oh). Let J = (xx|xx), J′ = (xx|yy), K = (xy|xy). A closed shell has repulsion 2J + 4J′ − 2K and couples to each other one through K. The 3×3 matrix with K off the diagonal has eigenvalues 2K once and −K twice, so

A1: 2J + 4J′, E: 2J + 4J′ − 3K.

The open-shell singlet has J for z², 2(2J′ − K) between z² and x, y, and J′ + K for the pair xy, so

T2: J + 5J′ − K, E(T2) − E(E) = J′ − J + 2K.

In this active space A1 is always 3K above E, but the order of E and T2 depends on the orbitals and must be computed. Roots are labelled by projecting them on the degenerate levels of G-invariant orbitals, whose characters in G identify the term.

Normal subgroup: the A block holds E, E, A1 in that order, and each B block holds one T2. E needs A roots 1 and 2. T2 needs root 1 of B1, B2, B3. Spin must again be fixed, since ³T1 occupies the same B blocks.

CH4²⁺ in C2v: the A1 block is E, T2, A1. E needs A1 root 1 and A2 root 1. T2 needs A1 root 2, B1 root 1 and B2 root 1. Taking the lowest roots of A1, B1, B2 averages one E component with two T2 components, two incomplete multiplets, and T2 splits by 3.643 mE_h = 799 cm⁻¹.

H6 in D2h′: the Ag block is T2g, Eg, A1g. T2g needs root 1 of Ag, B2g, B3g. Eg needs Ag root 2 and B1g root 1. The lowest roots of Ag and B1g split Eg by 3.637 mE_h = 798 cm⁻¹.

For the upper term, (c) allows root 2 with zero weight on root 1, because the lower multiplet then has the single weight zero; that case was not run. In the primed subgroup, a code that must weight every root up to the highest one includes a component of the lower term and so must complete it. Five states result: roots 1 and 2 of the totally symmetric block and root 1 of each of the other three blocks (in D2h′, the other three g blocks). In the normal subgroup E and T2 lie in different blocks, so each can be averaged alone; a joint average there also takes two roots of the totally symmetric block and one of each B block.

Started from broken orbitals, the five-root averages restore both degeneracies and agree between the two embeddings. For CH4²⁺, −38.751885 − (−38.819917) gives E(T2) − E(E) = 68.032 mE_h = 14931 cm⁻¹. For H6, −2.896462 − (−2.816629) gives −79.83 mE_h = −17521 cm⁻¹. The price is a compromise in the orbitals: in CH4²⁺ T2 lies 1.521 mE_h above its three-root value −38.753406 E_h, and E lies 3.791 mE_h above its two-root value −38.823708 E_h.

The Δ, three-root and five-root averages returned to degenerate levels from broken starts, which shows stability against those distortions in these systems. The two-root E averages began from symmetric orbitals and test stationarity only. A complete average can still fail when an omitted state of the same H block lies close: a breaking rotation couples it to an included root below it and lowers the averaged energy at second order, in inverse proportion to the gap. This is a perturbation argument; no such case was run. The root numbers are established only for these active spaces and geometries, since a larger space or a crossing of terms can renumber the blocks. The printed output of the numerical check follows.

Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
Td: largest order 4, conjugacy class sizes [1, 3]
Oh: largest order 8, conjugacy class sizes [1, 3]
Dinfh>D2h Sigma_g+:Ag Sigma_g-:B1g Pi_g:B2g+B3g Delta_g:Ag+B1g Phi_g:B2g+B3g Gamma_g:Ag+B1g
Dinfh>D2h Sigma_u+:B1u Sigma_u-:Au Pi_u:B2u+B3u Delta_u:Au+B1u Phi_u:B2u+B3u Gamma_u:Au+B1u
Td>D2 A1:A A2:A E:2A T1:B1+B2+B3 T2:B1+B2+B3
Td>C2v A1:A1 A2:A2 E:A1+A2 T1:A2+B1+B2 T2:A1+B1+B2
Oh>D2h A1g:Ag A2g:Ag Eg:2Ag T1g:B1g+B2g+B3g T2g:B1g+B2g+B3g
Oh>D2h A1u:Au A2u:Au Eu:2Au T1u:B1u+B2u+B3u T2u:B1u+B2u+B3u
Oh>D2h' A1g:Ag A2g:B1g Eg:Ag+B1g T1g:B1g+B2g+B3g T2g:Ag+B2g+B3g
Oh>D2h' A1u:Au A2u:B1u Eu:Au+B1u T1u:B1u+B2u+B3u T2u:Au+B2u+B3u
O2 R = 2.28 bohr, CAS(2,2), cc-pVDZ
 singlet roots in D2h: Ag: Delta_g,Sigma_g+; B1g: Delta_g
 gradient asymmetry, Ag root alone = 1.44e-12 Eh; averaged E(Delta) = -149.560970 Eh
 Delta splitting on Ag-only orbitals = 0.0000 mEh = 0.0 cm^-1
O2 R = 2.28 bohr, CAS(2,2), cc-pVDZ+f
 singlet roots in D2h: Ag: Delta_g,Sigma_g+; B1g: Delta_g
 gradient asymmetry, Ag root alone = 1.22e-01 Eh; averaged E(Delta) = -149.564718 Eh
 Delta splitting on Ag-only orbitals = 2.7116 mEh = 595.1 cm^-1
 rotation by 0.4 rad: self-overlap of breaking gradient = -0.02920, cos(4 angle) = -0.02920
 Ag falls 0.6779 mEh, B1g rises 2.0337 mEh, ratio 3.000
 separate runs: Ag -149.565396 Eh, B1g -149.565396 Eh; re-averaged split 9e-13 Eh
CH4(2+) R(CH) = 2.05 bohr, CAS(4,3), cc-pVDZ
 singlet roots in D2: A: E,E,A1; B1: T2; B2: T2; B3: T2
  separate runs: B1 -38.757462 Eh, B2 -38.757462 Eh
  T2 splitting on B1-only orbitals = 11.703 mEh = 2569 cm^-1
  3-root average: E(T2) = -38.753406 Eh, split 4e-11 Eh
  2-root average: E(E) = -38.823708 Eh, split 0e+00 Eh
  5-root average from broken orbitals: E -38.819917 Eh, T2 -38.751885 Eh
 singlet roots in C2v: A1: E,T2,A1; A2: E; B1: T2; B2: T2
  B2 alone (y' type) -38.776477 Eh, minus z type = -19.015 mEh
  lowest root of A1+B1+B2: T2 splits 3.643 mEh = 799 cm^-1
  5-root average from broken orbitals: E -38.819917 Eh, T2 -38.751885 Eh
  E(T2) - E(E) = 68.032 mEh = 14931 cm^-1
H6 octahedron, radius 2.0 bohr, CAS(4,3), cc-pVDZ
 singlet roots in D2h: Ag: Eg,Eg,A1g; B1g: T2g; B2g: T2g; B3g: T2g
  separate runs: B1g -2.904867 Eh, B2g -2.904867 Eh
  T2g splitting on B1g-only orbitals = 21.636 mEh = 4749 cm^-1
  3-root average: E(T2g) = -2.897773 Eh, split 2e-10 Eh
  2-root average: E(Eg) = -2.819440 Eh, split 2e-15 Eh
  5-root average from broken orbitals: Eg -2.816629 Eh, T2g -2.896462 Eh
 singlet roots in D2h': Ag: T2g,Eg,A1g; B1g: Eg; B2g: T2g; B3g: T2g
  B3g alone (y' type) -2.901018 Eh, minus z type = 3.849 mEh
  lowest root of Ag+B1g: Eg splits 3.637 mEh = 798 cm^-1
  5-root average from broken orbitals: Eg -2.816629 Eh, T2g -2.896462 Eh
  E(T2g) - E(Eg) = -79.832 mEh = -17521 cm^-1
H6(2+) STO-3G full CI, random orbitals: 1/2/3-fold singlet levels 11/11/24
 predicted from characters 11/11/24; five of six orbitals 50/0/0
1 Eh = 219474.63 cm^-1
done: every assertion held
```
